**C3v polarisation rule for a chalcogen vacancy**

Without spin-orbit coupling, the a1–e dipole strength is F = D² sin²θ, where θ is the angle between the electric field and the sheet normal z, and D is the in-plane dipole length. The program diagonalizes a one-electron model with three attractive metal wells and one repulsive chalcogen site, then identifies the orbitals by applying the symmetry operations to them. It asserts that the z dipole vanishes, that the angular law holds at oblique field directions, and that energies and dipoles agree with a separate grid and Fourier calculation. The output gives D = 0.134 nm and an a1–e splitting of 1.06 eV, with a z dipole that is zero to rounding. Further assertions show that the rule survives loss of the vertical mirrors, but fails for the mirror-even partner when one metal is displaced and the horizontal mirror is absent. The program also asserts the spin-orbit leakage formula within an effective L = 1 model. Among the neglected effects it sizes, thermal out-of-plane motion at 300 K is the largest, at about 0.1% of the in-plane strength.

## Verification by program

```python
# Result under test: for a defect of C3v symmetry (axis z), without spin-orbit
# coupling, <e|z|a1> = 0 and the a1 -> e strength is F = D^2 sin(theta)^2.
# theta: angle between electric field and z; D: in-plane dipole length.
# Model: one electron, three attractive Gaussian wells (metal sites) and one
# repulsive Gaussian (remaining chalcogen). Lengths in nm, energies in eV.
import numpy as np
from scipy import constants as const

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m, eV nm^2
SIDE, HEIGHT, WIDTH = 0.32, 0.156, 0.10
DEPTH, BARRIER = 25.0, 10.0
RADIUS = SIDE / np.sqrt(3)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


C3 = rotation(2 * np.pi / 3)
MIRROR = np.diag([1.0, -1.0, 1.0])
METALS = np.array([np.linalg.matrix_power(C3, n) @ [RADIUS, 0, 0]
                   for n in range(3)])


def make_basis(metals, larger=False):
    """Centres and exponents of s Gaussians that follow the metal sites."""
    items = []
    for site in metals:
        items += [(site, a) for a in (5.0, 12.0, 30.0, 75.0, 190.0)]
        for a in (12.0, 35.0):
            items += [(site + [0, 0, dz], a) for dz in (-0.08, 0.08)]
            items += [(site * f, a) for f in (0.5, 1.5)]
        items += [(rotation(t) @ site, 30.0) for t in (-0.44, 0.44)]
        if larger:
            items += [(site * 1.5 + [0, 0, dz], a)
                      for dz in (-0.12, 0.12) for a in (10.0, 30.0)]
            items += [(rotation(t) @ site * 1.3, 15.0) for t in (-0.5, 0.5)]
    for z in (-HEIGHT, 0.0, HEIGHT):
        items += [(np.array([0, 0, z]), a) for a in (12.0, 35.0)]
    return np.array([i[0] for i in items]), np.array([i[1] for i in items])


def make_potential(metals, depth=DEPTH, barrier=BARRIER):
    return ([(-depth, site) for site in metals]
            + [(barrier, np.array([0, 0, -HEIGHT]))])


def solve(metals=METALS, depth=DEPTH, barrier=BARRIER, extra=(), larger=False):
    """Lowest three levels, coefficients, dipole matrices and basis."""
    centres, expo = make_basis(metals, larger)
    a, b = expo[:, None], expo[None, :]
    p, mu = a + b, a * b / (a + b)
    dist2 = ((centres[:, None] - centres[None]) ** 2).sum(-1)
    mid = (a[..., None] * centres[:, None]
           + b[..., None] * centres[None]) / p[..., None]
    overlap = (2 * np.sqrt(a * b) / p) ** 1.5 * np.exp(-mu * dist2)
    ham = KIN * mu * (6 - 4 * mu * dist2) * overlap
    gam = 1 / WIDTH**2
    for strength, place in make_potential(metals, depth, barrier) + list(extra):
        r2 = ((mid - place) ** 2).sum(-1)
        ham = ham + (strength * overlap * (p / (p + gam)) ** 1.5
                     * np.exp(-p * gam / (p + gam) * r2))
    val, vec = np.linalg.eigh(overlap)
    keep = val > 1e-6
    ortho = vec[:, keep] / np.sqrt(val[keep])
    energy, states = np.linalg.eigh(ortho.T @ ham @ ortho)
    coef = ortho @ states[:, :3]
    dip = np.array([coef.T @ (overlap * mid[..., k]) @ coef for k in range(3)])
    return energy[:3], coef, dip, (centres, expo)


def strength(dip, direction):
    """Sum over the two upper states of the squared dipole along direction."""
    amplitude = np.einsum('k,kj->j', direction, dip[:, 0, 1:])
    return float((amplitude**2).sum())


ZHAT = np.array([0, 0, 1.0])
XHAT = np.array([1.0, 0, 0])

# --- group theory from explicit matrices
ops = [np.linalg.matrix_power(C3, n) @ m
       for m in (np.eye(3), MIRROR) for n in range(3)]
perm_char = np.array([sum(np.allclose(g @ s, s) for s in METALS) for g in ops])
e_char = np.array([np.trace(g[:2, :2]) for g in ops])
n_a1 = perm_char.mean()
n_e = (perm_char * e_char).mean()
n_a2 = (perm_char * np.array([np.linalg.det(g) for g in ops])).mean()
assert np.allclose([n_a1, n_a2, n_e], [1, 0, 1])
z_average = np.mean([g[2, 2] * g[:2, :2] for g in ops], axis=0)
plane_average = np.mean([np.kron(g[:2, :2], g[:2, :2]) for g in ops], axis=0)
invariant = np.array([1, 0, 0, 1]) / np.sqrt(2)
assert np.allclose(z_average, 0)
assert np.allclose(plane_average, np.outer(invariant, invariant))

# --- symmetric vacancy model
energy, coef, dip, basis = solve()
gap = energy[1:].mean() - energy[0]
D2 = strength(dip, XHAT)
D = np.sqrt(D2)
z_forbidden = np.sqrt(strength(dip, ZHAT))
assert energy[2] < 0 and abs(energy[2] - energy[1]) < 1e-5
assert z_forbidden < 1e-6 and D > 0.01


def orbital_values(points):
    centres, expo = basis
    r2 = ((points[:, None] - centres[None]) ** 2).sum(-1)
    return ((2 * expo / np.pi) ** 0.75 * np.exp(-expo * r2)) @ coef


# orbital labels found by applying the operations to the computed orbitals
points = np.random.default_rng(4).uniform(-0.25, 0.25, (30, 3))
images = np.array([orbital_values(points @ g.T) for g in ops])
assert np.allclose(images[:, :, 0], images[0, :, 0], atol=1e-4)
assert np.allclose(images[:3, :, 1:].sum(axis=0), 0, atol=1e-4)

# angular law at oblique directions
angles = np.radians([0, 30, 60, 90])
angular = []
for theta in angles:
    for phi in (0.3, 1.1, 2.5):
        field = np.array([np.sin(theta) * np.cos(phi),
                          np.sin(theta) * np.sin(phi), np.cos(theta)])
        value = strength(dip, field)
        assert abs(value - D2 * np.sin(theta) ** 2) < 1e-6
    angular.append(value / D2)

# independent quadrature and Fourier kinetic energy
n_grid, half = 100, 1.5
step = 2 * half / n_grid
axis = -half + step * np.arange(n_grid)
centres, expo = basis
gx, gy, gz = [np.exp(-expo[:, None] * (axis[None] - centres[:, k, None]) ** 2)
              for k in range(3)]
yz = (gy[:, :, None] * gz[:, None, :]).reshape(len(expo), -1)
norms = (2 * expo / np.pi) ** 0.75
psi = [((coef[:, s] * norms)[:, None] * gx).T @ yz for s in range(3)]
psi = [f.reshape(n_grid, n_grid, n_grid) for f in psi]
X, Y, Z = np.meshgrid(axis, axis, axis, indexing='ij', sparse=True)
pot = np.zeros((n_grid,) * 3)
for height, place in make_potential(METALS):
    pot += height * np.exp(-((X - place[0])**2 + (Y - place[1])**2
                             + (Z - place[2])**2) / WIDTH**2)
k = 2 * np.pi * np.fft.fftfreq(n_grid, step)
k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
grid_energy = []
for f in psi:
    power = np.abs(np.fft.fftn(f)) ** 2
    norm = (f * f).sum() * step**3
    assert abs(norm - 1) < 1e-3
    grid_energy.append(KIN * (k2 * power).sum() / power.sum()
                       + (pot * f * f).sum() * step**3 / norm)
assert np.allclose(grid_energy, energy, atol=3e-3)
grid_dip = np.array([[(psi[0] * r * psi[s]).sum() * step**3 for s in (1, 2)]
                     for r in (X, Y, Z)])
assert np.allclose(grid_dip, dip[:, 0, 1:], atol=2e-4)
grid_D = np.sqrt((grid_dip[0] ** 2).sum())

# basis convergence, sum-rule bound and the limit of separate orbitals
energy_big, _, dip_big, _ = solve(larger=True)
gap_big = energy_big[1:].mean() - energy_big[0]
D_big = np.sqrt(strength(dip_big, XHAT))
assert abs(gap_big - gap) < 0.03 and abs(D_big / D - 1) < 0.02
oscillator = gap * D2 / KIN
assert 0 < oscillator < 1
D_simple = RADIUS / np.sqrt(2)
deep_depth = 60.0
D_deep = np.sqrt(strength(solve(depth=deep_depth)[2], XHAT))
assert abs(D_deep / D_simple - 1) < 0.03

# --- which symmetry protects the rule
# Rotation kept, vertical mirrors broken by three displaced weak wells.
chiral = [(-3.0, np.linalg.matrix_power(C3, n) @ rotation(0.35)
           @ np.array([0.20, 0, 0.10])) for n in range(3)]
dip_chiral = solve(extra=chiral)[2]
z_chiral = np.sqrt(strength(dip_chiral, ZHAT))
assert z_chiral < 1e-6
# Rotation broken by moving one metal outwards; one vertical mirror is kept.
shift = 0.01
moved = METALS.copy()
moved[0, 0] += shift
dip_moved = solve(metals=moved)[2]
z_pair = np.sort(np.abs(dip_moved[2, 0, 1:]))
assert z_pair[0] < 1e-6 and z_pair[1] > 1e-5
# The same move with the horizontal mirror restored.
z_flat = np.sqrt(strength(solve(metals=moved, barrier=0.0)[2], ZHAT))
assert z_flat < 1e-6

# --- neglected effects
# Spin-orbit coupling: effective L=1 space, a1 is m=0 and e is m=+1,-1.
z_a, z_e = dip[2, 0, 0], dip[2, 1, 1]
assert abs(dip[2, 2, 2] - z_e) < 1e-6 and abs(dip[2, 1, 2]) < 1e-6
delta_z = z_e - z_a
l_plus = np.sqrt(2) * np.diag([1.0, 1.0], 1)
l_z = np.diag([1.0, 0, -1.0])
s_plus = np.array([[0, 1.0], [0, 0]])
s_z = np.diag([0.5, -0.5])
l_dot_s = (np.kron(l_z, s_z) + 0.5 * np.kron(l_plus, s_plus.T)
           + 0.5 * np.kron(l_plus.T, s_plus))
so_values = (0.05, 0.20)
so_ratio = []
for lam in so_values:
    h_spin = np.kron(np.diag([gap, 0, gap]), np.eye(2)) + lam * l_dot_s
    vec = np.linalg.eigh(h_spin)[1]
    z_spin = vec.T @ np.kron(np.diag([z_e, z_a, z_e]), np.eye(2)) @ vec
    leak = (z_spin[:2, 2:] ** 2).sum() / 2
    formula = delta_z**2 * (lam**2 / 2) / ((gap - lam / 2)**2 + 2 * lam**2)
    assert leak > 0 and abs(leak / formula - 1) < 1e-6
    so_ratio.append(leak / D2)

# Thermal out-of-plane motion of one metal, then three independent metals.
temperature, mass_u, phonon = 300.0, 100.0, 0.020
mass_ratio = mass_u * const.atomic_mass / const.m_e
thermal = const.k * temperature / const.e
u_rms = np.sqrt(KIN / mass_ratio / phonon / np.tanh(phonon / (2 * thermal)))
lifted_strength = []
for factor in (1, 2):
    lifted = METALS.copy()
    lifted[0, 2] += factor * u_rms
    lifted_strength.append(strength(solve(metals=lifted)[2], ZHAT))
assert abs(lifted_strength[1] / lifted_strength[0] - 4) < 0.2
vibration_ratio = 3 * lifted_strength[0] / D2
wavelength = const.h * const.c / (gap * const.e) * 1e9
retardation = (2 * np.pi * RADIUS / wavelength) ** 2
misalignment = np.sin(np.radians(1.0)) ** 2

bohr = const.physical_constants['Bohr radius'][0] * 1e9
print(f"Metal-metal distance: {SIDE:.3f} nm")
print(f"Metal distance from axis R: {RADIUS:.4f} nm")
print(f"Chalcogen depth below metal plane: {HEIGHT:.3f} nm")
print(f"Gaussian width w in exp(-r^2/w^2): {WIDTH:.2f} nm")
print(f"Metal well depth: {DEPTH:.1f} eV")
print(f"Chalcogen barrier height: {BARRIER:.1f} eV")
print(f"Multiplicities A1, A2, E: {n_a1:.0f}, {abs(n_a2):.0f}, {n_e:.0f}")
print(f"a1 level: {energy[0]:.4f} eV")
print(f"e level: {energy[1:].mean():.4f} eV")
print(f"Numerical splitting inside e: {energy[2]-energy[1]:.1e} eV")
print(f"a1-e splitting: {gap:.4f} eV")
print(f"In-plane dipole length D: {D:.5f} nm = {D/bohr:.3f} bohr")
print(f"D from grid quadrature: {grid_D:.5f} nm")
print(f"Out-of-plane dipole length: {z_forbidden:.1e} nm")
print(f"In-plane oscillator strength per electron: {oscillator:.4f}")
for theta, value in zip(angles, angular):
    print(f"F/D^2 at {np.degrees(theta):.0f} degrees: {abs(value):.4f}")
print(f"Larger basis, a1-e splitting: {gap_big:.4f} eV")
print(f"Larger basis, D: {D_big:.5f} nm")
print(f"Separate-orbital estimate R/sqrt(2): {D_simple:.5f} nm")
print(f"D for wells {deep_depth:.0f} eV deep: {D_deep:.5f} nm")
print(f"z dipole, C3 kept, mirrors broken: {z_chiral:.1e} nm")
print(f"Outward shift of one metal: {shift:.3f} nm")
print(f"z dipole after shift, even state: {z_pair[1]:.3e} nm")
print(f"z dipole after shift, odd state: {z_pair[0]:.1e} nm")
print(f"z dipole after shift, horizontal mirror kept: {z_flat:.1e} nm")
print(f"Centroid difference z_e - z_a1: {delta_z:.5f} nm")
for lam, value in zip(so_values, so_ratio):
    print(f"z/in-plane strength, spin-orbit {lam:.2f} eV: {value:.2e}")
print(f"Temperature: {temperature:.0f} K")
print(f"Metal mass: {mass_u:.0f} u")
print(f"Phonon energy: {phonon:.3f} eV")
print(f"Metal rms out-of-plane displacement: {u_rms:.5f} nm")
print(f"z/in-plane strength from vibration: {vibration_ratio:.2e}")
print(f"Strength ratio from 1 degree field tilt: {misalignment:.2e}")
print(f"Transition wavelength: {wavelength:.0f} nm")
print(f"Finite-wavelength scale (kR)^2: {retardation:.2e}")
print("success")
```

Running it gives:

```
Metal-metal distance: 0.320 nm
Metal distance from axis R: 0.1848 nm
Chalcogen depth below metal plane: 0.156 nm
Gaussian width w in exp(-r^2/w^2): 0.10 nm
Metal well depth: 25.0 eV
Chalcogen barrier height: 10.0 eV
Multiplicities A1, A2, E: 1, 0, 1
a1 level: -4.2156 eV
e level: -3.1551 eV
Numerical splitting inside e: 1.3e-14 eV
a1-e splitting: 1.0605 eV
In-plane dipole length D: 0.13447 nm = 2.541 bohr
D from grid quadrature: 0.13447 nm
Out-of-plane dipole length: 4.7e-17 nm
In-plane oscillator strength per electron: 0.5033
F/D^2 at 0 degrees: 0.0000
F/D^2 at 30 degrees: 0.2500
F/D^2 at 60 degrees: 0.7500
F/D^2 at 90 degrees: 1.0000
Larger basis, a1-e splitting: 1.0609 eV
Larger basis, D: 0.13444 nm
Separate-orbital estimate R/sqrt(2): 0.13064 nm
D for wells 60 eV deep: 0.13053 nm
z dipole, C3 kept, mirrors broken: 5.9e-17 nm
Outward shift of one metal: 0.010 nm
z dipole after shift, even state: 2.021e-04 nm
z dipole after shift, odd state: 1.0e-17 nm
z dipole after shift, horizontal mirror kept: 7.4e-17 nm
Centroid difference z_e - z_a1: -0.00278 nm
z/in-plane strength, spin-orbit 0.05 eV: 4.97e-07
z/in-plane strength, spin-orbit 0.20 eV: 8.54e-06
Temperature: 300 K
Metal mass: 100 u
Phonon energy: 0.020 eV
Metal rms out-of-plane displacement: 0.00532 nm
z/in-plane strength from vibration: 1.01e-03
Strength ratio from 1 degree field tilt: 3.05e-04
Transition wavelength: 1169 nm
Finite-wavelength scale (kR)^2: 9.86e-07
success
```
